# Froehlich coupling in wurtzite crystals and the cubic approximation for GaN

Take a conduction electron in GaN and compute how often it scatters from polar optical phonons, first with the uniaxial lattice and then with a cubic lattice whose constants are directional averages. At an electron energy of 200 meV and 300 K the two total rates, averaged over the electron's direction, differ by 0.1 %. At 80 meV and 77 K the cubic rate is too small by 99.9 %. The phonons are undamped, and the material constants are the same in both cases. The coupling derived below accounts for both numbers.

## Model and conventions

Let the $c$ axis be $z$, let $\theta$ be the angle between the phonon wave vector $\mathbf q$ and $c$, and write $s=\sin\theta$, $c=\cos\theta$. Loudon's model has one polar oscillator for each axis $i=x,y,z$, with equal constants for $x$ and $y$ (label $\perp$). Let $u_i$ be the relative displacement times the square root of the reduced mass density. Then

$$\ddot u_i=-T_iu_i+\gamma_iE_i,\qquad P_i=\gamma_iu_i+\varepsilon_0(\varepsilon_i^\infty-1)E_i ,$$

where $T_i$ is the squared transverse frequency. At frequency $\omega$ the first equation gives $u_i=\gamma_iE_i/(T_i-\omega^2)$. Insert this in $D_i=\varepsilon_0E_i+P_i$ and define $L_i$ by $\gamma_i^2=\varepsilon_0\varepsilon_i^\infty(L_i-T_i)$:

$$\varepsilon_i(\omega)=\varepsilon_i^\infty\Big(1+\frac{L_i-T_i}{T_i-\omega^2}\Big)=\varepsilon_i^\infty\,\frac{\omega^2-L_i}{\omega^2-T_i},\qquad \varepsilon_i^s=\varepsilon_i^\infty\frac{L_i}{T_i}.$$

So $L_i$ is the squared longitudinal frequency on axis $i$. I assume $L_i>T_i$, with both $L_i$ above both $T_i$. For any dielectric constant, put $\varepsilon(\theta)=s^2\varepsilon_\perp+c^2\varepsilon_z$. The field is electrostatic, which requires $q$ to be much larger than the wave number of light at the phonon frequency.

The electron has an isotropic parabolic band of mass $m$. Phonons are undamped and in equilibrium with occupation $n$, screening is absent, and rates follow from the golden rule.

## Theorem

**(a)** Two phonon branches couple to the electron. Their squared frequencies $X_\nu=\omega_\nu^2$ are the roots of $\varepsilon(\omega,\theta)=0$, and

$$|M_\nu|^2=\frac{e^2\hbar\omega_\nu}{2\varepsilon_0Vq^2}\,C_\nu(\theta),\qquad C_\nu=\frac{2}{\omega_\nu\,\partial\varepsilon/\partial\omega}\Big|_{\omega_\nu}=\frac{(X_\nu-T_\perp)(X_\nu-T_z)}{\varepsilon^\infty(\theta)\,X_\nu(X_\nu-X_{\nu'})},$$

with $\nu'$ the other branch and $V$ the volume. On the axes the TO-like root cancels out of $\varepsilon(\omega,\theta)$; there $X_{TO}$ is taken as the limit of the root, and the last form gives $C_{TO}=0$.

**(b)** $C_{LO}+C_{TO}=1/\varepsilon^\infty(\theta)-1/\varepsilon^s(\theta)$.

**(c)** Let $\lambda$ scale all differences between $\perp$ and $z$ constants. Fix the electron energy $E$ away from the emission thresholds. The cubic model with

$$\bar\varepsilon^\infty=\tfrac13(2\varepsilon_\perp^\infty+\varepsilon_z^\infty),\quad \bar\varepsilon^s=\tfrac13(2\varepsilon_\perp^s+\varepsilon_z^s),\quad \bar\omega^2=\tfrac13(2L_\perp+L_z)$$

gives the direction-averaged rate with an error of order $\lambda^2$. For one electron direction the error is in general of order $\lambda$.

## Proof of (a) and (b)

For a wave along $\hat{\mathbf q}$ the field is $\mathbf E=E\hat{\mathbf q}$. Without free charge $\hat{\mathbf q}\cdot\mathbf D=0$, so with $g_i=\gamma_i\hat q_i$,

$$\varepsilon_0\varepsilon^\infty(\theta)E+\mathbf g\cdot\mathbf u=0,\qquad E=-\frac{\mathbf g\cdot\mathbf u}{\varepsilon_0\varepsilon^\infty(\theta)} .$$

Put this field in the equation of motion. A mode with unit eigenvector $\mathbf e$ and squared frequency $X$ obeys

$$(X-T_i)\,e_i=\frac{g_i\,(\mathbf g\cdot\mathbf e)}{\varepsilon_0\varepsilon^\infty(\theta)} .\tag{1}$$

The displacement perpendicular to both $\mathbf q$ and $c$ has $\mathbf g\cdot\mathbf e=0$. This ordinary mode makes no potential and does not couple.

For a mode with $\mathbf g\cdot\mathbf e\ne0$, divide (1) by $X-T_i$, multiply by $g_i$, sum over $i$, and cancel $\mathbf g\cdot\mathbf e$:

$$\varepsilon^\infty(\theta)-\sum_i\hat q_i^2\varepsilon_i^\infty\frac{L_i-T_i}{X-T_i}=\sum_i\hat q_i^2\varepsilon_i^\infty\frac{X-L_i}{X-T_i}=\varepsilon(\omega,\theta)=0 .$$

By (1), $e_i=N^{-1/2}g_i/(X-T_i)$ with $N=\sum_ig_i^2/(X-T_i)^2$. The secular equation also says $\sum_ig_i^2/(X-T_i)=\varepsilon_0\varepsilon^\infty(\theta)$, hence

$$\mathbf g\cdot\mathbf e=\varepsilon_0\varepsilon^\infty(\theta)/\sqrt N .$$

The derivative of $(X-L_i)/(X-T_i)$ is $(L_i-T_i)/(X-T_i)^2$, so $\partial\varepsilon/\partial X=N/\varepsilon_0$.

The quantum amplitude of $\mathbf u$ per phonon is $\mathbf e\sqrt{\hbar/(2\omega V)}$, because $u$ already contains the mass. From $\mathbf E=-i\mathbf q\phi$ the potential has magnitude $|E|/q$. Therefore

$$|M|^2=\frac{e^2}{q^2}\,\frac{(\mathbf g\cdot\mathbf e)^2}{[\varepsilon_0\varepsilon^\infty(\theta)]^2}\,\frac{\hbar}{2\omega V}=\frac{e^2\hbar}{2\omega Vq^2N}=\frac{e^2\hbar}{2\varepsilon_0Vq^2\,\omega\,\partial\varepsilon/\partial X}.$$

With $C=1/(X\,\partial\varepsilon/\partial X)$ the last factor $1/(\omega\,\partial\varepsilon/\partial X)$ is $\omega C$. Since $\partial\varepsilon/\partial\omega=2\omega\,\partial\varepsilon/\partial X$, this is the $C$ of the theorem.

For the closed form, collect the two terms of $\varepsilon$ over one denominator:

$$\varepsilon=\varepsilon^\infty(\theta)\frac{(X-X_{LO})(X-X_{TO})}{(X-T_\perp)(X-T_z)} .\tag{2}$$

At a root, only the derivative of the vanishing factor survives, and (a) follows. The numerator of (2) comes from the quadratic

$$s^2\varepsilon_\perp^\infty(X-L_\perp)(X-T_z)+c^2\varepsilon_z^\infty(X-L_z)(X-T_\perp)=0 .\tag{3}$$

Its left side has opposite signs at $T_z$ and $T_\perp$, so one root, called TO-like, lies between them. The other is LO-like.

For (b), the partial fractions of (2) are $1/\varepsilon=1/\varepsilon^\infty(\theta)+\sum_\nu X_\nu C_\nu/(X-X_\nu)$, because the residue is $1/(\partial\varepsilon/\partial X)=X_\nu C_\nu$. Setting $X=0$ gives $1/\varepsilon^s(\theta)=1/\varepsilon^\infty(\theta)-\sum_\nu C_\nu$. $\square$

The sum rule has a direct meaning. A fixed charge lowers the energy of each oscillator by $|M_\nu|^2/\hbar\omega_\nu$. The sum over branches is $e^2(C_{LO}+C_{TO})/(2\varepsilon_0Vq^2)$, the difference in electrostatic energy between a rigid and a relaxed lattice. In a cubic crystal $C_{TO}=0$, and $C_{LO}=1/\varepsilon^\infty-1/\varepsilon^s$ is the usual Froehlich factor.

## Lemma 1: how strongly the TO-like branch couples

*If $T_\perp=T_z$, the TO-like branch does not couple, whatever the other constants are. For weak anisotropy, with $\Delta=T_\perp-T_z$ and $G$ the averaged $L-T$,*

$$\frac{X_{TO}C_{TO}}{X_{LO}C_{LO}}\simeq s^2c^2\,\frac{\Delta^2}{G^2} .\tag{4}$$

*Proof.* If the $T_i$ are equal, a displacement perpendicular to $\mathbf g$ solves (1) and has no potential. For the second part, the closed form in (a) gives

$$\frac{X_{TO}C_{TO}}{X_{LO}C_{LO}}=\frac{(T_\perp-X_{TO})(X_{TO}-T_z)}{(X_{LO}-T_\perp)(X_{LO}-T_z)} .$$

Near the transverse frequencies, $X-L_i\simeq-G$ in both terms of (3), and $\varepsilon_\perp^\infty\simeq\varepsilon_z^\infty$. Then $s^2(X-T_z)+c^2(X-T_\perp)=0$, or $X_{TO}\simeq s^2T_z+c^2T_\perp$. The numerator factors are $s^2\Delta$ and $c^2\Delta$, and the denominator is $G^2$. Differences in $L_i$ and $\varepsilon_i^\infty$ shift $X_{TO}$ by an amount of order $\Delta$ times an anisotropy, which is of higher order. $\square$

Since $|M|^2\propto\omega C=XC/\omega$, the ratio of squared matrix elements is (4) times $\omega_{LO}/\omega_{TO}$.

## Lemma 2: the scattering rate

*With $\mu=\hat{\mathbf k}\cdot\hat{\mathbf q}$, upper signs for emission and lower for absorption,*

$$W_\nu=\frac{me^2}{8\pi^2\varepsilon_0\hbar^3k}\int d\Omega_q\,\frac{\hbar\omega_\nu C_\nu\,(n_\nu+\frac12\pm\frac12)}{\sqrt{\mu^2\mp\hbar\omega_\nu/E}},\tag{5}$$

*over the directions in which the root is real.*

*Proof.* For emission the final wave vector is $\mathbf k-\mathbf q$, and energy conservation reads

$$F(q)=\frac{\hbar^2q^2}{2m}-\frac{\hbar^2kq\mu}{m}+\hbar\omega_\nu=0,\qquad q=k\Big(\mu\pm\sqrt{\mu^2-\hbar\omega_\nu/E}\Big).$$

Here $\omega_\nu$ depends on the direction of $\mathbf q$ alone, so at fixed direction this is an ordinary quadratic. At each root $|F'|=\hbar^2k\sqrt{\mu^2-\hbar\omega_\nu/E}/m$. Both roots are positive for $\mu>0$ and neither is for $\mu<0$. As $\omega_\nu$ and $C_\nu$ are unchanged by $\mathbf q\to-\mathbf q$, two roots on a hemisphere equal one on the sphere. For absorption the quadratic is $\hbar^2q^2/2m+\hbar^2kq\mu/m-\hbar\omega_\nu=0$, with one positive root in every direction and $|F'|=\hbar^2k\sqrt{\mu^2+\hbar\omega_\nu/E}/m$. The factor $q^2$ of the volume element cancels $1/q^2$ in $|M|^2$. The prefactor is $(2\pi/\hbar)(1/8\pi^3)(e^2/2\varepsilon_0)(m/\hbar^2k)$. $\square$

In the cubic case the angular integrals are $4\pi\,\mathrm{arcosh}\sqrt{E/\hbar\bar\omega}$ for emission and $4\pi\,\mathrm{arsinh}\sqrt{E/\hbar\bar\omega}$ for absorption. With the Froehlich constant

$$\alpha=\frac{e^2}{8\pi\varepsilon_0\hbar\bar\omega}\sqrt{\frac{2m\bar\omega}{\hbar}}\Big(\frac1{\bar\varepsilon^\infty}-\frac1{\bar\varepsilon^s}\Big)$$

and $x=E/\hbar\bar\omega$, the emission rate becomes

$$W_{em}=2\alpha\bar\omega\,(n+1)\,\frac{\mathrm{arcosh}\sqrt x}{\sqrt x}.\tag{6}$$

## Proof of (c)

By Lemma 1, $C_{TO}$ is of order $\lambda^2$, and so are the TO-like rates. By (b), $C_{LO}=1/\varepsilon^\infty(\theta)-1/\varepsilon^s(\theta)+O(\lambda^2)$. Each dielectric constant has the form

$$s^2p+c^2z=\tfrac13(2p+z)+(z-p)\big(c^2-\tfrac13\big),$$

where $p$ and $z$ are its two axial values. Near the LO frequency, $X-L_i$ is itself of order $\lambda$, so $\varepsilon=0$ reduces to $s^2(X-L_\perp)+c^2(X-L_z)=0$ and $X_{LO}=s^2L_\perp+c^2L_z+O(\lambda^2)$. Thus both $\omega_{LO}$ and $C_{LO}$ equal their cubic values plus a constant times $c^2-\frac13$, to first order.

Let $\hat{\mathbf c}$ be the axis. Then $c^2-\frac13=\hat q_i\hat q_jQ_{ij}$, with $Q_{ij}=\hat c_i\hat c_j-\frac13\delta_{ij}$ and repeated indices summed. Away from threshold the rate is differentiable in $\lambda$: written as an integral over final electron directions, its integrand is smooth, since neither $q$ nor the final energy vanishes. The first-order change is linear in $Q_{ij}$, so it is $Q_{ij}Y_{ij}$, where $Y$ belongs to the cubic crystal and can depend on direction through $\hat{\mathbf k}$ alone. Hence $Y_{ij}=A\hat k_i\hat k_j+B\delta_{ij}$. Because $Q$ has zero trace,

$$\delta W=A\big(\cos^2\beta-\tfrac13\big),$$

with $\beta$ the angle between $\mathbf k$ and $c$. The average of $\cos^2\beta$ over the sphere is $\frac13$, so the average of $\delta W$ vanishes. $\square$

The same formula says that the corrections along and across $c$ are in the ratio $\frac23:-\frac13$, that is $-2$.

## GaN above the LO threshold

Rough typical values for GaN are TO energies of 69 and 66 meV, LO energies of 92 and 91 meV, and $\varepsilon^\infty$ of 5.2 and 5.4, for $\perp$ and $z$. I take $m=0.20\,m_e$. The static constants are then 9.24 and 10.27, and the averages are $\bar\varepsilon^\infty=5.267$, $\bar\varepsilon^s=9.585$, $\hbar\bar\omega=91.67$ meV.

In squared meV, $\Delta=69^2-66^2=405$ and $G=8403-4626=3777$. At $45^\circ$, (4) gives $(0.5\times405/3777)^2=0.0029$; the full formula gives 0.0028. The TO-like squared matrix element there is 0.38 % of the LO-like one, and it vanishes on and across the axis.

For $E=200$ meV, $x=2.18$ and $\alpha=0.466$. At 300 K, $n+1=1.03$. With $\bar\omega=1.39\times10^{14}$ s$^{-1}$, (6) gives

$$W_{em}=2(0.466)(1.39\times10^{14})(1.03)\frac{0.942}{1.477}\approx8.5\times10^{13}\ \mathrm{s^{-1}}.$$

Integrating (5) numerically and averaging over electron directions gives these rates in $10^{12}$ s$^{-1}$:

| Process | Uniaxial | Cubic |
|---|---:|---:|
| LO-like emission | 84.90 | 85.22 |
| TO-like emission | 0.22 | 0 |
| LO-like absorption | 3.07 | 3.09 |
| TO-like absorption | 0.02 | 0 |

The cubic model overestimates the LO part and omits the TO part. These errors partly cancel, leaving 0.1 % of the total. The total rates along and across $c$ differ by 1.2 % of their average; this is mostly the first-order effect that averaging removes. Using only the $\perp$ constants in the cubic formula gives an error of $-1.5$ %, and only the $z$ constants $+2.7$ %.

From 93 to 500 meV, at 300 K and at 77 K, the computed errors of the averaged rate stay below 0.2 %. Close to threshold this small error is partly an accident and holds for the average only. At 93 meV the missing TO-like emission is by (4) about 1 % of the rate, and an overestimate of the LO part nearly cancels it. An electron moving along $c$ at 93 meV emits LO-like phonons almost parallel to $c$, with energy 91 meV. Its emission rate contains $\mathrm{arcosh}\sqrt{93/91}=0.148$ where the cubic rate has $\mathrm{arcosh}\sqrt{93/91.67}=0.120$, so the cubic emission rate for this direction is about 20 % too small. Between 91 and 92 meV emission opens for some phonon directions and not others; the expansion in (c) does not cover that interval.

## GaN below the LO threshold

At 80 meV an electron cannot emit an LO-like phonon, but it can emit a TO-like one. The cubic model retains LO absorption, whose rate is proportional to $n_{LO}$. The average of $s^2c^2$ over the sphere is $\frac13-\frac15=\frac2{15}$. With (4), the ratio of TO-like emission to LO-like absorption is, to leading order,

$$R\simeq\frac{2}{15}\frac{\Delta^2}{G^2}\frac{\omega_{LO}}{\omega_{TO}}\;\frac{n_{TO}+1}{n_{LO}}\;\frac{\mathrm{arcosh}\sqrt{E/\hbar\omega_{TO}}}{\mathrm{arsinh}\sqrt{E/\hbar\omega_{LO}}} .$$

Take 91.7 meV for the LO-like branch and 67.3 meV, the mean weighted with the coupling, for the TO-like branch. The factors without occupations are then $0.00153\times1.36\times0.51=0.00106$. The two rates are equal when $n_{LO}\approx0.0011$, near 155 K; numerical integration of (5) also gives 155 K. At 300 K, $n_{LO}=0.030$, and the cubic total is low by 3.8 %. At 77 K, $n_{LO}\approx10^{-6}$: TO-like emission runs at $1.2\times10^{11}$ s$^{-1}$ and LO-like absorption at $1.2\times10^8$ s$^{-1}$. This is the 99.9 % of the opening. The absolute error is still of order $\lambda^2$, but the cubic rate has become exponentially small, so the error is nearly the whole uniaxial rate.

Below both thresholds only absorption remains. The TO-like share then grows on cooling roughly as $e^{\hbar(\omega_{LO}-\omega_{TO})/k_BT}$. At 39 meV the cubic error is $-0.2$ % at 300 K and $-8$ % at 77 K.

## What this means for real GaN

The small errors above concern the replacement of one coupling by another within the golden rule. They are not the accuracy of the absolute rate. At 200 meV and 300 K, $\hbar W=58$ meV is not small beside the phonon energy, and $\alpha\approx0.47$ is not very small, so corrections beyond the golden rule may far exceed 0.1 %. A rough mass anisotropy, $0.205\,m_e$ across and $0.190\,m_e$ along $c$, makes LO emission at 200 meV about 3 % faster along $c$ than across it, even with cubic phonons. That exceeds the directional effect of the phonons. Carriers at $10^{17}$ cm$^{-3}$ have a plasma energy of 11 meV; its squared ratio to the LO energy, 0.016, indicates the scale of the neglected screening.

In the window below the LO threshold other processes compete. Treat acoustic phonons as elastic and classical, with density of states per spin $N=mk/(2\pi^2\hbar^2)$. The deformation-potential rate is $(2\pi/\hbar)(D^2k_BT/c_l)N$. The piezoelectric momentum-relaxation rate is $(2\pi/\hbar)[e^2K^2k_BT/(\varepsilon_0\bar\varepsilon^s)]N/(2k^2)$, where the weight $1-\cos\vartheta=q^2/2k^2$ for scattering angle $\vartheta$ has cancelled the $1/q^2$ of the coupling. With rough values $D=8.3$ eV, $c_l=390$ GPa and $K^2=0.02$, they are $1.5\times10^{11}$ and $2.5\times10^{11}$ s$^{-1}$ at 80 meV and 77 K. A TO-like emission leaves the electron with about 13 meV, hence about 40 % of its wave number, so its scattering rate is also roughly its momentum-relaxation rate. The missing emission is therefore comparable with the two acoustic rates, but does not dominate momentum relaxation. It matters more for cooling, since each event removes about 67 meV while acoustic scattering is nearly elastic.

Two further processes are not in this comparison. Ionized impurities, in the Born approximation with Debye screening by an equal density of carriers, give a momentum-relaxation rate of about $1\times10^{11}$ s$^{-1}$ at $10^{16}$ cm$^{-3}$ and $6\times10^{11}$ s$^{-1}$ at $10^{17}$ cm$^{-3}$, so in doped samples they can outweigh the missing emission. These are densities of ionized donors; at 77 K uncompensated donors bound by about 25 meV are only partly ionized, roughly 40 % at a doping of $10^{16}$ cm$^{-3}$ and under 20 % at $10^{17}$ cm$^{-3}$. Optical phonons of $A_1$ symmetry can also scatter the electron through a short-range deformation potential. Only the part of the TO-like displacement along $c$ couples, and its squared weight averages about $\frac23$ over directions. With an assumed constant of $10^9$ eV/cm and the mass density 6150 kg/m$^3$ this emission would run at about $2\times10^{11}$ s$^{-1}$, and with $10^8$ eV/cm at one hundredth of that.

Phonon damping is also left out, and in this window it can matter. A damped LO phonon has a tail at lower energies, into which an 80 meV electron can emit even in a cubic lattice. Replacing $\omega^2$ by $\omega^2+i\gamma\omega$ in the dielectric function, with $\hbar\gamma=0.3$ meV, gives the cubic lattice an emission rate of about $2\times10^{11}$ s$^{-1}$ at 77 K and reduces its error from 99.9 % to about 40 %. A constant $\gamma$ so far from resonance is only a rough guess, but it shows that the 99.9 % belongs to the undamped model and is not a prediction for real GaN.

For this model of GaN, averaged constants suffice for direction-averaged rates from 93 to 500 meV, and at 200 meV also for a single direction if an error of about 1 % is acceptable. Close to the LO threshold they fail for single directions. Below 91 meV they suffice for direction-averaged rates at 300 K if an error of up to 5 % is acceptable; this error is about 4 % at 80 meV and largest just below 91 meV. For single directions it can reach about 6 %. Between 91 and 92 meV, where LO emission sets in, the error of the averaged rate can exceed 40 % at 300 K and come close to 100 % at 77 K. At 92 meV the cubic rate is still too large by about 10 % at 300 K and 15 % at 77 K, and this error falls to about 1 % by 92.5 meV. For electrons between the TO and LO energies in a cold crystal, the TO-like branch has to be kept, and phonon damping may matter as much.
